# Silicon donor-to-acceptor ratio in GaAs under equilibrium As4 pressure: test program

```python
"""
Result under test: for dilute, isolated, ionised silicon in GaAs that is in
equilibrium with arsenic vapour, at fixed temperature T and Fermi energy EF,
    r = [Si_Ga+]/[Si_As-] = sqrt(P4/PSAT) * exp(-(DG + 2 EF)/kT).
P4: partial pressure of As4; PSAT: its value over solid arsenic.
EF: Fermi energy above the valence-band edge.
DG = G_HOST + H_D - H_A, where G_HOST is the free energy of a GaAs unit
relative to liquid Ga and solid As, and H_D, H_A are the free energies of
replacing a host atom by the ionised donor or acceptor (no mixing entropy).
Independent road: minimise the free energy of a closed vessel with crystal,
As4 and As2, all atoms conserved; pressures and populations are outputs.
Energies in eV, pressures in Torr, densities in cm^-3.
"""
from itertools import product
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import expit

T = 1000.0
KT = const.k * T / const.e
PSAT = 6000.0          # rough As4 pressure over solid As
K_DIMER = 0.1          # rough P2^2/P4
G_HOST = -0.60         # rough
H_D, H_A = -0.50, 1.30  # model choice; only the difference enters r
DG = G_HOST + H_D - H_A
EF0, P0 = 0.90, 1.0
GAP = 1.07             # rough gap at T
VALLEYS = {"Gamma": (0.067, 0.0), "L": (0.56, 0.25), "X": (0.85, 0.50)}
M_HOLE = 0.53
LATTICE_NM = 0.565
EPS_R = 13.0


def ratio(p4, ef):
    """Dilute mass-action formula."""
    return np.sqrt(p4 / PSAT) * np.exp(-(DG + 2 * ef) / KT)


# ---------- closed vessel: direct minimisation of the free energy ----------
def mixing(x, sites):
    return x * np.log(x / sites) + (sites - x) * np.log1p(-x / sites)


def vessel(w, ef, ga_atoms=1e5, si=1.0, excess_as=5.0):
    """w = kT/volume in Torr per unit amount; excess_as = As minus Ga atoms."""
    p2sat = np.sqrt(K_DIMER * PSAT)

    def gas_atoms(d):
        return excess_as + si - 2 * d

    def free_energy(d, n2):
        """Free energy / kT for d donors and n2 dimers, atoms conserved."""
        a = si - d
        n4 = (gas_atoms(d) - 2 * n2) / 4
        sites = ga_atoms + d
        solid = (d * (G_HOST + H_D + ef) + a * (H_A - ef)) / KT
        gas = (n4 * (np.log(n4 * w / PSAT) - 1)
               + n2 * (np.log(n2 * w / p2sat) - 1))
        return solid + mixing(d, sites) + mixing(a, sites) + gas

    tiny = 1e-30  # complex-step differentiation: no subtraction error

    def slope_d(d, n2):
        return free_energy(complex(d, tiny), n2).imag / tiny

    def slope_n2(d, n2):
        return free_energy(d, complex(n2, tiny)).imag / tiny

    def best_n2(d):
        top = gas_atoms(d) / 2
        return brentq(lambda n2: slope_n2(d, n2),
                      1e-9 * top, (1 - 1e-9) * top, xtol=1e-14)

    d = brentq(lambda y: slope_d(y, best_n2(y)),
               1e-9 * si, (1 - 1e-9) * si, xtol=1e-14)
    n2 = best_n2(d)
    a, n4, sites = si - d, (gas_atoms(d) - 2 * n2) / 4, ga_atoms + d
    f_min = free_energy(d, n2)
    for sign in (-1, 1):  # a true minimum: neighbours lie higher
        assert free_energy(d + sign * 1e-3 * a, n2) > f_min
        assert free_energy(d, n2 * (1 + sign * 1e-3)) > f_min
    return dict(r=d / a, cd=d / sites, ca=a / sites,
                p4=n4 * w, p2=n2 * w, f=f_min)


runs = [vessel(w, EF0) for w in (0.03, 0.3, 3.0, 30.0)]
for s in runs:
    assert abs(s["r"] / ratio(s["p4"], EF0) - 1) < 1e-3
    assert abs(s["p2"] ** 2 / s["p4"] / K_DIMER - 1) < 1e-3
log_r = np.log([s["r"] for s in runs])
slope4 = np.polyfit(np.log([s["p4"] for s in runs]), log_r, 1)[0]
slope2 = np.polyfit(np.log([s["p2"] for s in runs]), log_r, 1)[0]
assert abs(slope4 - 0.5) < 1e-3 and abs(slope2 - 1.0) < 2e-3

# dependence on the Fermi energy
for ef in (0.85, 0.95):
    s = vessel(1.0, ef)
    assert abs(s["r"] / ratio(s["p4"], ef) - 1) < 1e-3

# crowded sublattice: the factor (1 - ca)^-2 is needed
dense = vessel(0.03, EF0, ga_atoms=5.0)
dense_dilute = ratio(dense["p4"], EF0)
assert abs(dense["r"] * (1 - dense["ca"]) ** 2 / dense_dilute - 1) < 1e-3
assert abs(dense["r"] / dense_dilute - 1) > 0.03

# silicon chemical potential: derivative of the minimum free energy
step = 0.01
mu_si_num = KT * (vessel(1.0, EF0, si=1 + step)["f"]
                  - vessel(1.0, EF0, si=1 - step)["f"]) / (2 * step)
s = vessel(1.0, EF0)
mu_as = KT / 4 * np.log(s["p4"] / PSAT)
mu_si_donor = H_D + EF0 + G_HOST - mu_as + KT * np.log(s["cd"])
mu_si_acceptor = H_A - EF0 + mu_as + KT * np.log(s["ca"])
assert abs(mu_si_num - mu_si_donor) < 1e-4
assert abs(mu_si_num - mu_si_acceptor) < 1e-4


# exponent against the total arsenic pressure
def total_exponent(p4, p2):
    return 0.5 * (p4 + p2) / (p4 + p2 / 2)


for w in (0.03, 1.0):
    lo, mid, hi = (vessel(w * q, EF0) for q in (1 / 1.05, 1.0, 1.05))
    num = np.log(hi["r"] / lo["r"]) / np.log(
        (hi["p4"] + hi["p2"]) / (lo["p4"] + lo["p2"]))
    assert abs(num - total_exponent(mid["p4"], mid["p2"])) < 2e-3


# ---------- Fermi energy set by the silicon itself ----------
def band_density(mass):
    return 2 * (mass * const.m_e * const.k * T
                / (2 * np.pi * const.hbar ** 2)) ** 1.5 * 1e-6


def electrons(ef):
    return sum(band_density(m) * np.exp((ef - GAP - e) / KT)
               for m, e in VALLEYS.values())


def holes(ef):
    return band_density(M_HOLE) * np.exp(-ef / KT)


def silicon_total(ef, p4):
    r = ratio(p4, ef)
    return (electrons(ef) - holes(ef)) * (r + 1) / (r - 1)


def ef_fixed_total(p4, total):
    def charge(ef):
        r = ratio(p4, ef)
        return (electrons(ef) - holes(ef)) / total - (r - 1) / (r + 1)
    return brentq(charge, 0.3, 1.2, xtol=1e-14)


def ef_fixed_activity(p4, ef_ref, total):
    r_ref = ratio(P0, ef_ref)
    sites = 4 / (LATTICE_NM * 1e-7) ** 3
    mu_as_ref = KT / 4 * np.log(P0 / PSAT)
    mu_si = (H_D + ef_ref + G_HOST - mu_as_ref
             + KT * np.log(total * r_ref / (1 + r_ref) / sites))
    m_as = KT / 4 * np.log(p4 / PSAT)

    def charge(ef):
        d = sites * np.exp(-(H_D + ef + G_HOST - m_as - mu_si) / KT)
        a = sites * np.exp(-(H_A - ef + m_as - mu_si) / KT)
        return (electrons(ef) - holes(ef) - d + a) / total
    return brentq(charge, 0.3, 1.2, xtol=1e-14)


def drift_exponents(ef):
    """Closed forms, and finite differences of the solved neutrality."""
    total, r = silicon_total(ef, P0), ratio(P0, ef)
    carriers = electrons(ef) + holes(ef)
    closed = (0.5 / (1 + 4 * total * r / ((r + 1) ** 2 * carriers)),
              0.5 * carriers / (carriers + total))
    h = 0.01
    up, dn = P0 * np.exp(h), P0 * np.exp(-h)
    num_total = np.log(ratio(up, ef_fixed_total(up, total))
                       / ratio(dn, ef_fixed_total(dn, total))) / (2 * h)
    num_act = np.log(ratio(up, ef_fixed_activity(up, ef, total))
                     / ratio(dn, ef_fixed_activity(dn, ef, total))) / (2 * h)
    assert abs(closed[0] - num_total) < 1e-4
    assert abs(closed[1] - num_act) < 1e-4
    return total, closed


EF_LIGHT = 0.65
n_si, exps = drift_exponents(EF0)
n_si_light, exps_light = drift_exponents(EF_LIGHT)


# ---------- degeneracy and donor-acceptor pairs ----------
def fermi_half(eta):
    # substitution x = y^2 removes the square-root end point
    return 4 / np.sqrt(np.pi) * quad(
        lambda y: y * y * expit(eta - y * y), 0, 8)[0]


n_fd = sum(band_density(m) * fermi_half((EF0 - GAP - e) / KT)
           for m, e in VALLEYS.values())
n0, hole0, r0 = electrons(EF0), holes(EF0), ratio(P0, EF0)
site_density = 4 / (LATTICE_NM * 1e-7) ** 3
c_d = n_si * r0 / (1 + r0) / site_density
c_a = n_si / (1 + r0) / site_density
bond_nm = np.sqrt(3) / 4 * LATTICE_NM
binding = const.e / (4 * np.pi * const.epsilon_0 * EPS_R * bond_nm * 1e-9)
pair_per_acceptor = 4 * c_d * np.exp(binding / KT)
weight = c_d / (1 - c_d) * np.exp(binding / KT)
states = [sum(occ) for occ in product((0, 1), repeat=4)]
pair_enum = (sum(k * weight ** k for k in states)
             / sum(weight ** k for k in states))
assert abs(pair_per_acceptor / pair_enum - 1) < 0.03  # dilute limit
r_with_pairs = (r0 + pair_per_acceptor) / (1 + pair_per_acceptor)

# ---------- printed numbers ----------
print(f"temperature: {T:.0f} K; kT: {KT:.5f} eV")
print(f"As4 pressure over solid As, PSAT: {PSAT:.0f} Torr")
print(f"dimer constant K = P2^2/P4: {K_DIMER:.2f} Torr")
print(f"GaAs free energy g: {G_HOST:.2f} eV")
print(f"h_D: {H_D:.2f} eV; h_A: {H_A:.2f} eV; DG: {DG:.2f} eV")
print(f"Fermi energy: {EF0:.2f} eV; gap: {GAP:.2f} eV")
for name, (m, e) in VALLEYS.items():
    print(f"valley {name}: DOS mass {m:.3f} m_e, offset {e:.2f} eV")
print(f"hole DOS mass: {M_HOLE:.2f} m_e")
print(f"lattice constant: {LATTICE_NM:.3f} nm; permittivity: {EPS_R:.0f}")
print(f"lower As4 limit for GaAs: {PSAT*np.exp(4*G_HOST/KT):.1e} Torr")
print(f"sqrt(P4/PSAT) at 1 Torr: {np.sqrt(P0/PSAT):.5f}")
print(f"exp(-(DG+2EF)/kT): {np.exp(-(DG+2*EF0)/KT):.1f}")
for p in (0.1, 1.0, 10.0):
    print(f"fixed EF, P4 = {p:g} Torr: r = {ratio(p, EF0):.2f}")
print(f"vessel exponent against P4: {slope4:.4f}")
print(f"vessel exponent against P2: {slope2:.4f}")
for s in runs:
    print(f"vessel: P4 {s['p4']:.4g} Torr, P2 {s['p2']:.4g} Torr, "
          f"r {s['r']:.3f}")
print(f"crowded vessel: c_A {dense['ca']:.4f}, r {dense['r']:.4f}, "
      f"dilute law {dense_dilute:.4f}")
print(f"electrons at 1 Torr: {n0:.3e} cm^-3")
print(f"holes at 1 Torr: {hole0:.3e} cm^-3")
print(f"total silicon for neutrality: {n_si:.3e} cm^-3")
print(f"r change for EF + 0.05 eV: factor {ratio(P0, EF0+0.05)/r0:.3f}")
print(f"exponent, fixed total Si: {exps[0]:.3f}")
print(f"exponent, fixed Si activity: {exps[1]:.3f}")
for p in (0.1, 10.0):
    ef = ef_fixed_total(p, n_si)
    print(f"fixed total Si, P4 = {p:g} Torr: EF {ef:.4f} eV, "
          f"r {ratio(p, ef):.2f}")
print(f"light doping: EF {EF_LIGHT:.2f} eV, Si {n_si_light:.2e} cm^-3")
print(f"light doping: r at 1 Torr {ratio(P0, EF_LIGHT):.0f}")
print(f"light doping exponent, fixed total Si: {exps_light[0]:.4f}")
print(f"light doping exponent, fixed activity: {exps_light[1]:.3f}")
p2_0 = np.sqrt(K_DIMER * P0)
print(f"As2 pressure at P4 = 1 Torr: {p2_0:.3f} Torr")
print(f"exponent against total As pressure: {total_exponent(P0, p2_0):.3f}")
print(f"Fermi-Dirac / Boltzmann electrons: {n_fd/n0:.3f}")
print(f"site fractions: c_D {c_d:.2e}, c_A {c_a:.2e}")
print(f"site factor (1-c_A)^-2 minus 1: {(1-c_a)**-2-1:.1e}")
print(f"pair distance: {bond_nm:.4f} nm; binding: {binding:.3f} eV")
print(f"pairs per isolated acceptor: {pair_per_acceptor:.4f}")
print(f"r at 1 Torr with pairs counted on both sites: {r_with_pairs:.2f}")
print("OK")
```

Running it gives:

```
temperature: 1000 K; kT: 0.08617 eV
As4 pressure over solid As, PSAT: 6000 Torr
dimer constant K = P2^2/P4: 0.10 Torr
GaAs free energy g: -0.60 eV
h_D: -0.50 eV; h_A: 1.30 eV; DG: -2.40 eV
Fermi energy: 0.90 eV; gap: 1.07 eV
valley Gamma: DOS mass 0.067 m_e, offset 0.00 eV
valley L: DOS mass 0.560 m_e, offset 0.25 eV
valley X: DOS mass 0.850 m_e, offset 0.50 eV
hole DOS mass: 0.53 m_e
lattice constant: 0.565 nm; permittivity: 13
lower As4 limit for GaAs: 4.8e-09 Torr
sqrt(P4/PSAT) at 1 Torr: 0.01291
exp(-(DG+2EF)/kT): 1056.5
fixed EF, P4 = 0.1 Torr: r = 4.31
fixed EF, P4 = 1 Torr: r = 13.64
fixed EF, P4 = 10 Torr: r = 43.13
vessel exponent against P4: 0.5000
vessel exponent against P2: 1.0000
vessel: P4 0.01571 Torr, P2 0.03964 Torr, r 1.710
vessel: P4 0.2417 Torr, P2 0.1555 Torr, r 6.706
vessel: P4 2.798 Torr, P2 0.529 Torr, r 22.817
vessel: P4 29.34 Torr, P2 1.713 Torr, r 73.884
crowded vessel: c_A 0.0605, r 1.9218, dilute law 1.6964
electrons at 1 Torr: 9.078e+17 cm^-3
holes at 1 Torr: 1.716e+15 cm^-3
total silicon for neutrality: 1.049e+18 cm^-3
r change for EF + 0.05 eV: factor 0.313
exponent, fixed total Si: 0.386
exponent, fixed Si activity: 0.232
fixed total Si, P4 = 0.1 Torr: EF 0.8846 eV, r 6.17
fixed total Si, P4 = 10 Torr: EF 0.9078 eV, r 35.96
light doping: EF 0.65 eV, Si 1.87e+16 cm^-3
light doping: r at 1 Torr 4515
light doping exponent, fixed total Si: 0.4999
light doping exponent, fixed activity: 0.406
As2 pressure at P4 = 1 Torr: 0.316 Torr
exponent against total As pressure: 0.568
Fermi-Dirac / Boltzmann electrons: 0.980
site fractions: c_D 4.41e-05, c_A 3.23e-06
site factor (1-c_A)^-2 minus 1: 6.5e-06
pair distance: 0.2447 nm; binding: 0.453 eV
pairs per isolated acceptor: 0.0337
r at 1 Torr with pairs counted on both sites: 13.23
OK
```
